# Polarization pattern of the E′ Raman line in monolayer MoS2: a program that tests the result

```python
"""Raman polarization patterns of the doubly degenerate E' mode of monolayer MoS2.

Result under test: a partner with Mo-against-S displacement along angle phi has
  e_s . R(phi) . e_i = d sin(phi + theta_i + theta_s),
so one partner shows lobes, but the sum of intensities over two orthonormal
partners is |d|^2 at every azimuth, in parallel and in crossed backscattering.
theta_i, theta_s: incident and analysed polarization angles from x;
R: derivative of the cell polarizability by the normal coordinate (A^2/sqrt(u));
a mirror plane contains y, and one Mo-S bond projects onto +y.
The tensors come from a spring model (modes) and a bond-polarizability model.
"""
import numpy as np
import mpmath as mp
import scipy.constants as sc

# Rough structure and round model parameters
LATTICE, HEIGHT = 3.18, 1.56              # A: lattice constant, S height above Mo
M_MO, M_S = 95.95, 32.06                  # u
K_BOND, K_SS, K_POWER = 190.0, 35.0, 10   # N/m, N/m, stiffness ~ length^(-power)
POL_PAR, POL_PERP = 2.0, 1.0              # A^3, along and across a bond
DPOL_PAR = 3.0 + 2.0j                     # A^2, length derivative (resonant: complex)
WAVELENGTH, TEMPERATURE, APERTURE = 532.0, 300.0, 0.5   # nm, K, numerical aperture
FWHM, STRAIN, STRAIN_ANGLE = 3.0, 1e-3, np.radians(20)  # cm^-1, 1, rad
TILT, BORN_CHARGE = np.radians(5), 1.0    # rad, e

BOND = np.hypot(LATTICE / np.sqrt(3), HEIGHT)
MASSES = np.repeat([M_MO, M_S, M_S], 3)
PER_CM = 2 * np.pi * sc.c * 100           # rad/s per cm^-1
azimuths = np.radians(np.arange(0, 360, 5))


def bond_vectors(deform):
    """Pairs (index of S atom, vector from Mo to S) for the six bonds of a cell."""
    result = []
    for atom, z in ((1, HEIGHT), (2, -HEIGHT)):
        for angle in np.radians([90, 210, 330]):
            r = LATTICE / np.sqrt(3)
            result.append((atom, deform @ np.array([r*np.cos(angle), r*np.sin(angle), z])))
    return result


def normal_modes(deform):
    """Zone-centre wavenumbers (cm^-1) and mass-weighted eigenvectors."""
    hessian = np.zeros((9, 9))
    springs = [(0, atom, v, K_BOND * (BOND / np.linalg.norm(v))**K_POWER)
               for atom, v in bond_vectors(deform)]
    springs.append((1, 2, np.array([0, 0, 1.0]), K_SS))
    for i, j, v, k in springs:
        n = v / np.linalg.norm(v)
        stretch = np.zeros(9)
        stretch[3*i:3*i+3], stretch[3*j:3*j+3] = -n, n
        hessian += k * np.outer(stretch, stretch)
    values, vectors = np.linalg.eigh(hessian / np.sqrt(np.outer(MASSES, MASSES)))
    return np.sqrt(np.abs(values) / sc.atomic_mass) / PER_CM, vectors


def polarizability(shift, deform):
    total = np.zeros((3, 3), complex)
    for atom, v in bond_vectors(deform):
        w = v + shift[atom] - shift[0]
        length = np.linalg.norm(w)
        n = w / length
        along = POL_PAR + DPOL_PAR * (length - BOND)
        total += (along - POL_PERP) * np.outer(n, n) + POL_PERP * np.eye(3)
    return total


def raman_tensor(mode, deform=np.eye(3), step=2e-3):
    """Five-point derivative: free of the cubic term that symmetry allows in zz."""
    shift = (mode / np.sqrt(MASSES)).reshape(3, 3) * step
    near = polarizability(shift, deform) - polarizability(-shift, deform)
    far = polarizability(2*shift, deform) - polarizability(-2*shift, deform)
    return (8*near - far) / (12*step)


def linear(angle):
    return np.array([np.cos(angle), np.sin(angle), 0.0])


def intensity(tensors, e_s, e_i):
    return sum(abs(np.conj(e_s) @ R @ e_i)**2 for R in tensors)


def scan(tensors, offset=0.0):
    return np.array([intensity(tensors, linear(t + offset), linear(t)) for t in azimuths])


def swing(values):
    return (np.max(values) - np.min(values)) / (np.max(values) + np.min(values))


# Modes of the unstrained layer: 0-2 acoustic, 3-4 E'', 5-6 E', 7 A1', 8 A2''
waves, vectors = normal_modes(np.eye(3))
assert np.max(waves[:3]) < 1e-3 and abs(waves[6] - waves[5]) < 1e-6
pair = vectors[:, 5:7]
mo_part = pair[:2]
mo_norm = np.sqrt(np.sum(mo_part**2) / 2)
assert np.allclose(mo_part @ mo_part.T, mo_norm**2 * np.eye(2), atol=1e-9)


def partner(phi):
    """Normalized E' mode with the Mo atom moving along angle phi."""
    return pair @ (mo_part.T @ linear(phi)[:2]) / mo_norm


# Symmetry: exactly one invariant coupling, and it is Im(z_s z_i z_u)
cosine, sine = np.cos(2*np.pi/3), np.sin(2*np.pi/3)
turn, mirror = np.array([[cosine, -sine], [sine, cosine]]), np.diag([-1.0, 1.0])
group = [np.linalg.matrix_power(turn, k) @ m for k in range(3) for m in (np.eye(2), mirror)]
projector = sum(np.kron(np.kron(g, g), g) for g in group) / len(group)
z = np.array([1, 1j])
coupling = np.einsum('a,b,c->abc', z, z, z).imag.ravel()
invariants = np.trace(projector)
assert abs(invariants - 1) < 1e-12 and np.allclose(projector @ coupling, coupling)

# Sine law and size of d: finite differences against the bond sum done by hand
reduced = M_MO * 2 * M_S / (M_MO + 2 * M_S)
in_plane = LATTICE / np.sqrt(3) / BOND
d = 1.5 * in_plane**3 * (DPOL_PAR - 2*(POL_PAR - POL_PERP)/BOND) / np.sqrt(reduced)
for phi in (0.0, 0.35, 1.2, np.pi/2):
    R = raman_tensor(partner(phi))
    assert np.max(np.abs(R[2])) < 1e-9 and np.max(np.abs(R[:, 2])) < 1e-9
    for ti, ts in ((0.0, 0.0), (0.3, 1.1), (2.0, 0.7)):
        assert abs(linear(ts) @ R @ linear(ti) - d*np.sin(phi + ti + ts)) < 1e-5 * abs(d)
R_x, R_y = raman_tensor(partner(0)), raman_tensor(partner(np.pi/2))
R_fine = raman_tensor(partner(0), step=1e-3)
step_shift = abs(R_x[0, 1] - R_fine[0, 1]) / abs(d)
assert step_shift < 1e-5
unit = abs(d)**2

# Sum over partners: eigensolver's own basis, and random unitary mixtures of it
raw = [raman_tensor(pair[:, k]) for k in range(2)]
rng = np.random.default_rng(4)
flat_error = 0.0
for trial in range(5):
    U = np.eye(2) if trial == 0 else np.linalg.qr(
        rng.normal(size=(2, 2)) + 1j*rng.normal(size=(2, 2)))[0]
    mixed = [U[j, 0]*raw[0] + U[j, 1]*raw[1] for j in range(2)]
    for offset in (0.0, np.pi/2):
        flat_error = max(flat_error, np.max(np.abs(scan(mixed, offset)/unit - 1)))
assert flat_error < 1e-5
circular = scan([(R_x + 1j*R_y)/np.sqrt(2)]) / unit
assert np.allclose(circular, 0.5, atol=1e-5)
coherent = scan([R_x + R_y]) / unit
skewed = scan([R_x, raman_tensor(partner(np.pi/3))]) / unit
assert swing(coherent) > 0.9 and swing(skewed) > 0.4

# Intensities add: thermal golden-rule sum in the Fock space of both partners
boltz = np.exp(-sc.hbar*waves[5]*PER_CM / (sc.k*TEMPERATURE))
occupation = boltz / (1 - boltz)
levels = 16
lower = np.diag(np.sqrt(np.arange(1, levels)), 1)
position = lower + lower.T
amps = [linear(0.35) @ R @ linear(0.35) for R in (R_x, R_y)]
vertex = amps[0]*np.kron(position, np.eye(levels)) + amps[1]*np.kron(np.eye(levels), position)
quanta = np.add.outer(np.arange(levels), np.arange(levels)).ravel()
one_up = quanta[:, None] == quanta[None, :] + 1
weights = (1 - boltz)**2 * boltz**quanta
stokes = np.sum(np.abs(vertex)**2 * one_up * weights[None, :])
fock_ratio = stokes / (unit * (occupation + 1))
assert abs(fock_ratio - 1) < 1e-5

# Any pure in-plane polarization, for the zero-wavevector tensor: |d|^2 (1 - h_i h_s)
def spin(e):
    return 2 * np.imag(np.conj(e[0]) * e[1])


for trial in range(10):
    fields = []
    for k in range(2):
        e = np.append(rng.normal(size=2) + 1j*rng.normal(size=2), 0)
        fields.append(e / np.linalg.norm(e))
    direct = intensity([R_x, R_y], fields[1], fields[0]) / unit
    assert abs(direct - (1 - spin(fields[0])*spin(fields[1]))) < 1e-4
plus, minus = np.array([1, 1j, 0])/np.sqrt(2), np.array([1, -1j, 0])/np.sqrt(2)
spin_kept = intensity([R_x, R_y], plus, plus) / unit
spin_reversed = intensity([R_x, R_y], minus, plus) / unit

# Contrast: the A1' mode
R_a = raman_tensor(vectors[:, 7])
a_parallel, a_crossed = scan([R_a]) / unit, scan([R_a], np.pi/2) / unit
assert swing(a_parallel) < 1e-6 and np.max(a_crossed) < 1e-9


def strained(size):
    n = linear(STRAIN_ANGLE)
    deform = np.eye(3) + size * np.outer(n, n)
    w, v = normal_modes(deform)
    return w[5:7], v[:, 5:7], [raman_tensor(v[:, k], deform) for k in (5, 6)]


# Strain fixes the partners: directions and resolved patterns in the linear regime
w_small, v_small, R_small = strained(1e-5)
directions = np.degrees(np.arctan2(v_small[1], v_small[0])) % 180
assert abs(directions[0] - np.degrees(STRAIN_ANGLE)) < 0.05
assert abs(directions[1] - np.degrees(STRAIN_ANGLE) - 90) < 0.05
for R, phase in zip(R_small, (0, np.pi/2)):
    expected = np.sin(STRAIN_ANGLE + phase + 2*azimuths)**2
    assert np.max(np.abs(scan([R])/unit - expected)) < 5e-3


def thermal_weight(wave):
    return 1 / (wave * (1 - np.exp(-sc.hbar*wave*PER_CM/(sc.k*TEMPERATURE))))


def line(x):
    return 1 / (1 + (2*x/FWHM)**2)


# Strain effects in this model, with no relaxation of the atoms inside the strained cell;
# relaxation changes their size and can reverse the order of the two lines
w_pair, v_pair, R_pair = strained(STRAIN)
splitting = w_pair[1] - w_pair[0]
parts = [scan([R])*thermal_weight(w) for R, w in zip(R_pair, w_pair)]
parts_x = [scan([R], np.pi/2)*thermal_weight(w) for R, w in zip(R_pair, w_pair)]
centre = (parts[0]*w_pair[0] + parts[1]*w_pair[1]) / (parts[0] + parts[1])
probe = np.mean(w_pair) - FWHM/2
flank = sum(p*line(probe - w) for p, w in zip(parts, w_pair))
strain_to_resolve = STRAIN * FWHM / splitting

# Sample tilt: only in-plane field lengths enter
def tilted(angle):
    return np.array([np.cos(angle)*np.cos(TILT), np.sin(angle), -np.cos(angle)*np.sin(TILT)])


tilt_scan = []
for offset in (0, np.pi/2):
    values = []
    for t in azimuths:
        e_i, e_s = tilted(t), tilted(t + offset)
        values.append(intensity([R_x, R_y], e_s, e_i) / unit)
        assert abs(values[-1] - np.sum(e_i[:2]**2)*np.sum(e_s[:2]**2)) < 1e-5
    tilt_scan.append(values)

# Collection by a lens: power of the focal dipoles behind a linear analyser
nodes, node_weights = np.polynomial.legendre.leggauss(12)
cos_edge = np.sqrt(1 - APERTURE**2)


def collected(tensors, field, analyser):
    total = 0.0
    for node, weight in zip(nodes, node_weights):
        c = (1 + cos_edge)/2 + node*(1 - cos_edge)/2
        for beta in np.arange(24) * 2*np.pi/24:
            radial, tangent = linear(beta), linear(beta + np.pi/2)
            p_axis = c*radial - np.array([0, 0, np.sqrt(1 - c*c)])
            for R in tensors:
                dipole = R @ field
                beam = (p_axis @ dipole)*radial + (tangent @ dipole)*tangent
                total += weight * abs(linear(analyser) @ beam)**2
    return total


analysers = np.radians(np.arange(0, 180, 30))
lens_swing = 0.0
for field in (linear(0.2), np.array([np.cos(0.3), 1j*np.sin(0.3), 0])):
    lens_swing = max(lens_swing, swing([collected([R_x, R_y], field, s) for s in analysers]))
assert lens_swing < 1e-5
lens_single = swing([collected([R_x], linear(0.2), s) for s in analysers])
assert lens_single > 0.3
a_leak = collected([R_a], linear(0), np.pi/2) / collected([R_a], linear(0), 0)

# LO-TO splitting; potential of a sheet charge wave is density/(2 eps0 q)
sheet_integral = float(mp.quadosc(mp.j0, [0, mp.inf],
                                  zeros=lambda n: mp.besseljzero(0, int(n))))
assert abs(sheet_integral - 1) < 1e-6
q_max = 2 * APERTURE * 2*np.pi / (WAVELENGTH*1e-9)
cell_area = np.sqrt(3)/2 * (LATTICE*1e-10)**2
lo_to = ((sc.e*BORN_CHARGE)**2 * q_max / (4*sc.epsilon_0*cell_area*reduced*sc.atomic_mass
         * waves[5]*PER_CM)) / PER_CM
a_tail = (np.mean(a_parallel)*thermal_weight(waves[7])*line(waves[7] - waves[5])
          / thermal_weight(waves[5]))

print(f"lattice constant {LATTICE} A, S height {HEIGHT} A, bond length {BOND:.4f} A")
print(f"masses Mo {M_MO} u, S {M_S} u; reduced mass {reduced:.3f} u")
print(f"springs Mo-S {K_BOND} N/m, S-S {K_SS} N/m; stiffness power {K_POWER}")
print(f"bond polarizability along {POL_PAR} A^3, across {POL_PERP} A^3")
print(f"length derivative along bond {DPOL_PAR} A^2, across 0 A^2")
print(f"laser {WAVELENGTH} nm, temperature {TEMPERATURE} K, line FWHM {FWHM} cm^-1")
print(f"model wavenumbers: E'' {waves[3]:.1f}, E' {waves[5]:.1f}, A1' {waves[7]:.1f}, "
      f"A2'' {waves[8]:.1f} cm^-1")
print(f"number of invariant in-plane couplings {invariants:.6f}")
print(f"in-plane part s of unit bond vector {in_plane:.4f}")
print(f"d = {d.real:.4f} + {d.imag:.4f}i A^2/sqrt(u); |d|^2 = {unit:.5f} A^4/u")
print(f"relative shift of d on halving the step {step_shift:.1e}")
print("Intensities in units of |d|^2; P(phi) = one partner, parallel geometry")
print("theta(deg)  P(0)   P(90)  P(20)  P(110)  sum par  sum crossed")
for degrees in (0, 15, 30, 45, 60, 75, 90):
    t = np.radians(degrees)
    row = [intensity([raman_tensor(partner(np.radians(p)))], linear(t), linear(t))/unit
           for p in (0, 90, 20, 110)]
    both = [intensity([R_x, R_y], linear(t + o), linear(t))/unit for o in (0, np.pi/2)]
    print(f"{degrees:6d}    " + "  ".join(f"{x:.3f}" for x in row)
          + f"   {both[0]:.4f}   {both[1]:.4f}")
print(f"largest deviation of the sum from 1, five bases {flat_error:.1e}")
print(f"one circular partner, parallel: {circular.min():.4f} to {circular.max():.4f}")
print(f"amplitudes added (wrong): {coherent.min():.3f} to {coherent.max():.3f}")
print(f"partners 60 deg apart (wrong): {skewed.min():.3f} to {skewed.max():.3f}")
print(f"phonon occupation {occupation:.4f}; Fock-space rate / formula {fock_ratio:.7f}")
print(f"circular input: spin kept {spin_kept:.4f}, spin reversed {spin_reversed:.4f}")
print(f"A1' mode: parallel {np.mean(a_parallel):.3f}, crossed {np.max(a_crossed):.1e}")
print("Neglected effects; swing = (max-min)/(max+min) over azimuth")
print(f"strain {100*STRAIN:.2f} % at {np.degrees(STRAIN_ANGLE):.0f} deg: "
      f"splitting {splitting:.3f} cm^-1")
print(f"small-strain mode directions: lower {directions[0]:.2f}, upper {directions[1]:.2f} deg")
print(f"line-centre range over azimuth, parallel {np.ptp(centre):.3f} cm^-1")
print(f"swing on low flank at half width, parallel {100*swing(flank):.2f} %")
print(f"swing of integrated line: parallel {100*swing(sum(parts)):.2f} %, "
      f"crossed {100*swing(sum(parts_x)):.2f} %")
print(f"strain for splitting = FWHM (linear estimate) {100*strain_to_resolve:.2f} %")
print(f"tilt {np.degrees(TILT):.0f} deg: swing parallel {100*swing(tilt_scan[0]):.3f} %, "
      f"crossed {100*swing(tilt_scan[1]):.4f} %")
print(f"aperture {APERTURE}: analyser swing on a coarse grid, both partners {lens_swing:.1e}, "
      f"one partner {lens_single:.3f}")
print(f"aperture {APERTURE}: A1' crossed/parallel leakage {a_leak:.2e}")
print(f"Born charge {BORN_CHARGE} e, largest in-plane wavevector {q_max*1e-9:.5f} nm^-1")
print(f"LO-TO splitting at that wavevector {lo_to:.3f} cm^-1")
print(f"A1' tail at E' peak, parallel only {100*a_tail:.2f} % of E' peak")
print("all good")
```

Output:

```
lattice constant 3.18 A, S height 1.56 A, bond length 2.4092 A
masses Mo 95.95 u, S 32.06 u; reduced mass 38.435 u
springs Mo-S 190.0 N/m, S-S 35.0 N/m; stiffness power 10
bond polarizability along 2.0 A^3, across 1.0 A^3
length derivative along bond (3+2j) A^2, across 0 A^2
laser 532.0 nm, temperature 300.0 K, line FWHM 3.0 cm^-1
model wavenumbers: E'' 296.0, E' 382.3, A1' 404.4, A2'' 459.4 cm^-1
number of invariant in-plane couplings 1.000000
in-plane part s of unit bond vector 0.7621
d = 0.2323 + 0.2142i A^2/sqrt(u); |d|^2 = 0.09984 A^4/u
relative shift of d on halving the step 2.1e-12
Intensities in units of |d|^2; P(phi) = one partner, parallel geometry
theta(deg)  P(0)   P(90)  P(20)  P(110)  sum par  sum crossed
     0    0.000  1.000  0.117  0.883   1.0000   1.0000
    15    0.250  0.750  0.587  0.413   1.0000   1.0000
    30    0.750  0.250  0.970  0.030   1.0000   1.0000
    45    1.000  0.000  0.883  0.117   1.0000   1.0000
    60    0.750  0.250  0.413  0.587   1.0000   1.0000
    75    0.250  0.750  0.030  0.970   1.0000   1.0000
    90    0.000  1.000  0.117  0.883   1.0000   1.0000
largest deviation of the sum from 1, five bases 2.8e-12
one circular partner, parallel: 0.5000 to 0.5000
amplitudes added (wrong): 0.015 to 1.985
partners 60 deg apart (wrong): 0.500 to 1.500
phonon occupation 0.1902; Fock-space rate / formula 1.0000000
circular input: spin kept 0.0000, spin reversed 2.0000
A1' mode: parallel 1.731, crossed 9.6e-26
Neglected effects; swing = (max-min)/(max+min) over azimuth
strain 0.10 % at 20 deg: splitting 0.287 cm^-1
small-strain mode directions: lower 20.01, upper 110.01 deg
line-centre range over azimuth, parallel 0.287 cm^-1
swing on low flank at half width, parallel 13.25 %
swing of integrated line: parallel 5.14 %, crossed 0.19 %
strain for splitting = FWHM (linear estimate) 1.04 %
tilt 5 deg: swing parallel 0.762 %, crossed 0.0007 %
aperture 0.5: analyser swing on a coarse grid, both partners 9.6e-13, one partner 0.920
aperture 0.5: A1' crossed/parallel leakage 8.00e-04
Born charge 1.0 e, largest in-plane wavevector 0.01181 nm^-1
LO-TO splitting at that wavevector 0.113 cm^-1
A1' tail at E' peak, parallel only 0.74 % of E' peak
all good
```
